# Why narrowing superjunction columns eventually raises on-resistance: verification in Python

```python
# RESULT UNDER TEST: equal n and p superjunction columns of width w, at fixed
# dose N*w = 2*eps*E_l/q, have the open (conducting) fraction 1 - sqrt(w0/w),
# w0 = 2*(V_bi - 2kT/q)/E_l. The specific on-resistance
#     R = 2*L*w / (mu * 2*eps*E_l * open fraction)
# therefore has a minimum, at w = 9*w0/4 for constant mobility mu.
# N: doping, E_l: off-state lateral peak field, V_bi: built-in voltage,
# L: column length, eps: permittivity. Widths in nm, doping in cm^-3,
# lateral fields in V/nm (0.1 V/nm = 1 MV/cm), resistance in mOhm cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

Q = sc.e
EPS = 10.0 * sc.epsilon_0            # F/m
TEMP = 300.0
VT = sc.k * TEMP / Q                 # thermal voltage, V
V_BI = 3.0                           # V
E_LAT = 0.1                          # V/nm
E_VERT = 1.2e6                       # V/cm
LENGTH = 1.0e-3                      # cm
MU = 300.0                           # cm2/Vs


def dose(e_lat):
    """Column dose in cm^-2 for a lateral peak field in V/nm."""
    return 2 * EPS * e_lat * 1e9 / Q * 1e-4


def doping_at(width, e_lat=E_LAT):
    return dose(e_lat) / (width * 1e-7)


def curvature(doping):
    """q*N/eps in V/nm^2."""
    return Q * doping * 1e6 / EPS * 1e-18


def solve_columns(width, doping, v_built, cells=600):
    """Poisson-Boltzmann from p-column centre to n-column centre.
    Returns open fraction, centre density / N, centre potential."""
    h = width / 2 / cells
    sign = np.r_[-np.ones(cells), np.ones(cells)]
    curv = curvature(doping)
    phi = sign * v_built / 2
    for _ in range(500):
        n = np.exp((phi - v_built / 2) / VT)
        p = np.exp(-(phi + v_built / 2) / VT)
        flux = np.r_[0.0, np.diff(phi) / h, 0.0]
        residual = np.diff(flux) / h + curv * (sign - n + p)
        band = np.full((3, 2 * cells), 1 / h**2)
        band[1] = -2 / h**2
        band[1, 0] = band[1, -1] = -1 / h**2
        band[1] -= curv * (n + p) / VT
        step = np.clip(solve_banded((1, 1), band, -residual), -1, 1)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann iteration did not converge")
    n = np.exp((phi - v_built / 2) / VT)
    return n[cells:].mean(), n[-1], phi[-1]


def closure_width(v_built=V_BI, e_lat=E_LAT):
    return 2 * (v_built - 2 * VT) / e_lat


def open_formula(width, v_built=V_BI, e_lat=E_LAT):
    return 1 - np.sqrt(closure_width(v_built, e_lat) / width)


def resistance(width, open_fraction, e_lat=E_LAT, mobility=MU):
    sheet = Q * dose(e_lat) * open_fraction
    return 2 * LENGTH * width * 1e-7 / (mobility * sheet) * 1e3


w0 = closure_width()
w_best = 9 * w0 / 4
r_best = 13.5 * LENGTH * (V_BI - 2 * VT) / (
    MU * EPS * 1e-2 * (E_LAT * 1e7)**2) * 1e3

# Off-state lateral peak field from the Fourier series of the alternating charge
odd = np.arange(1, 400001, 2, dtype=float)
field_sum = 4 * curvature(doping_at(500.0)) * 500.0 / np.pi**2 * np.sum(odd**-2)
assert abs(field_sum / E_LAT - 1) < 1e-4

# Open fraction: numerical carriers against the depletion formula
for width in (1000.0, 500.0, 200.0, w_best):
    numeric = solve_columns(width, doping_at(width), V_BI)[0]
    assert abs(numeric - open_formula(width)) < 2e-3

# Lost fraction equals junction field / E_l even where the core is not neutral;
# the field comes from the energy integral, the loss from counting carriers
frac70, _, phi_c = solve_columns(70.0, doping_at(70.0), V_BI)
energy = phi_c - VT * (np.exp((phi_c - V_BI / 2) / VT) - np.exp(-V_BI / 2 / VT))
field70 = np.sqrt(2 * curvature(doping_at(70.0)) * energy)
assert abs((1 - frac70) - field70 / E_LAT) < 1e-3


def numeric_optimum(v_built, e_lat, exponent=0.0):
    """Minimum of R with mobility ~ N**(-exponent), from numerical carriers."""
    scale = closure_width(v_built, e_lat)

    def relative(width):
        frac = solve_columns(width, doping_at(width, e_lat), v_built)[0]
        return width**(1 - exponent) / frac
    found = minimize_scalar(relative, bounds=(1.3 * scale, 8 * scale),
                            method="bounded", options={"xatol": 1e-3})
    return found.x, found.fun


# The minimum and its cause: it must follow V_bi and E_l as predicted
optima = {}
for v_built, e_lat in ((3.0, 0.1), (1.5, 0.1), (3.0, 0.2)):
    w_num, ratio = numeric_optimum(v_built, e_lat)
    r_num = resistance(w_num, w_num / ratio, e_lat)
    r_law = 13.5 * LENGTH * (v_built - 2 * VT) / (
        MU * EPS * 1e-2 * (e_lat * 1e7)**2) * 1e3
    assert abs(w_num / (2.25 * closure_width(v_built, e_lat)) - 1) < 0.02
    assert abs(r_num / r_law - 1) < 0.005
    optima[(v_built, e_lat)] = (w_num, r_num)
w_a, _ = numeric_optimum(V_BI, E_LAT, 0.4)
assert abs(w_a / (w0 * (1 + 1 / (2 * 0.6))**2) - 1) < 0.02

# Control at fixed doping: narrowing only raises R
fixed_n = doping_at(1000.0)
control = [1 / solve_columns(w, fixed_n, V_BI)[0]
           for w in (1000.0, 700.0, 500.0, 300.0)]
assert np.all(np.diff(control) > 0)

# Closed column: thermally activated centre density
_, centre50, _ = solve_columns(50.0, doping_at(50.0), V_BI)
centre_law = np.exp(-(V_BI - E_LAT * 50.0 / 2) / (2 * VT))
assert abs(centre50 / centre_law - 1) < 0.02

# Column voltage of 0.5 V widens the depletion
drop = 0.5
frac_drop = solve_columns(w_best, doping_at(w_best), V_BI + drop)[0]
assert abs(frac_drop - open_formula(w_best, V_BI + drop)) < 2e-3
mean_open = quad(lambda v: open_formula(w_best, V_BI + v), 0, drop)[0] / drop
drop_factor = open_formula(w_best) / mean_open


# Rough 4H-SiC material model for the neglected effects
def material(width, temp, incomplete):
    vt = sc.k * temp / Q
    doping = doping_at(width)
    nc, nv = 1.7e19 * (temp / 300)**1.5, 2.5e19 * (temp / 300)**1.5
    gap = 3.26 - 3.3e-4 * (temp - 300)
    n = p = doping
    if incomplete:
        cn = nc / 2 * np.exp(-0.07 / vt)
        cp = nv / 4 * np.exp(-0.20 / vt)
        n = cn / 2 * (np.sqrt(1 + 4 * doping / cn) - 1)
        p = cp / 2 * (np.sqrt(1 + 4 * doping / cp) - 1)
    v_built = gap - vt * np.log(nc / n) - vt * np.log(nv / p)
    mu_max = 950 * (temp / 300)**-2.4
    mobility = 40 + (mu_max - 40) / (1 + (doping / 2e17)**0.73)
    v_star = v_built - 2 * vt
    frac = 1 - np.sqrt(2 * v_star / (E_LAT * width))
    r = resistance(width, frac * n / doping, mobility=mobility)
    return r, frac, n / doping, mobility, v_built, v_star


def material_optimum(temp, incomplete):
    found = minimize_scalar(lambda w: material(w, temp, incomplete)[0],
                            bounds=(80, 2000), method="bounded",
                            options={"xatol": 1e-3})
    return found.x, material(found.x, temp, incomplete)


w_mob, m_mob = material_optimum(300.0, False)
w_full, m_full = material_optimum(300.0, True)
w_hot, m_hot = material_optimum(450.0, True)
up, down = material(w_full * 1.01, 300.0, True), material(w_full / 1.01, 300.0, True)
local_a = np.log(up[2] * up[3] / (down[2] * down[3])) / (2 * np.log(1.01))
w_rule = 2 * m_full[5] / E_LAT * (1 + 1 / (2 * (1 - local_a)))**2
assert abs(w_rule / w_full - 1) < 0.06   # rule omits the slow change of V_bi


def avalanche_integral(width):
    """Rough estimate, not an upper bound: the in-plane hole coefficient is used
    along the whole off-state field line through the junction. The line along
    the column centre, with the higher field at the column end, gives more."""
    e_l = E_LAT * 1e7
    decay = width * 1e-7 / 2 * E_VERT / e_l

    def integrand(z):
        field = np.hypot(E_VERT, e_l * np.exp(-z / decay))
        return 2.96e7 * np.exp(-1.60e7 / field) * field / E_VERT
    split = min(10 * decay, LENGTH / 2)
    return 2 * (quad(integrand, 0, split)[0] + quad(integrand, split, LENGTH / 2)[0])


aval_best, aval_wide = avalanche_integral(w_best), avalanche_integral(1000.0)
assert max(aval_best, aval_wide) < 1
peak = np.hypot(E_VERT, E_LAT * 1e7)
tunnel = 4 * np.sqrt(2 * 0.2 * sc.m_e) * (3.26 * Q)**1.5 / (
    3 * Q * sc.hbar * peak * 100)
core = w_best * open_formula(w_best)
confine = (sc.hbar * np.pi / (core * 1e-9))**2 / (2 * 0.4 * sc.m_e) / Q * 1e3
degenerate = VT * doping_at(w_best) / (np.sqrt(8) * 1.7e19) * 1e3

print("INPUTS (round, 4H-SiC regime)")
print(f"relative permittivity {EPS/sc.epsilon_0:.1f}; T {TEMP:.0f} K; kT/q {VT:.5f} V")
print(f"V_bi {V_BI:.2f} V; V* = V_bi-2kT/q {V_BI-2*VT:.4f} V")
print(f"lateral field {E_LAT*10:.2f} MV/cm; vertical {E_VERT/1e6:.2f} MV/cm")
print(f"length {LENGTH*1e4:.1f} um; blocking {E_VERT*LENGTH:.0f} V; mobility {MU:.0f} cm2/Vs")
print(f"dose {dose(E_LAT):.4e} cm^-2; charge {Q*dose(E_LAT)*1e6:.3f} uC/cm2")
print("RESULTS, constant mobility")
print(f"closure width w0 {w0:.2f} nm; optimum 9w0/4 {w_best:.2f} nm")
print(f"minimum R, formula {r_best:.4f} mOhm cm2")
for (v, e), (w, r) in optima.items():
    print(f"numerical: V_bi {v:.1f} V, E_l {e*10:.0f} MV/cm: w {w:.2f} nm, R {r:.4f} mOhm cm2")
print(f"mobility ~ N^-0.4: numerical w {w_a:.1f} nm, rule {w0*(1+1/1.2)**2:.1f} nm")
print("TABLE: w nm | N cm^-3 | lost per side nm | open formula | open numerical")
print("       | R no depletion | R formula | R numerical (mOhm cm2)")
table_r = []
for width in (1000.0, 500.0, 200.0, w_best, 90.0, 70.0, 50.0):
    frac = solve_columns(width, doping_at(width), V_BI)[0]
    table_r.append(resistance(width, frac))
    law = open_formula(width)
    if law > 0:
        texts = (f"{width*(1-law)/2:.1f}", f"{law:.4f}", f"{resistance(width, law):.4f}")
    else:
        texts = ("all", "closed", "infinite")
    print(f"{width:.1f} | {doping_at(width):.3e} | {texts[0]} | {texts[1]} | {frac:.4g}"
          f" | {resistance(width, 1):.4f} | {texts[2]} | {table_r[-1]:.5g}")
assert np.all(np.diff(table_r[:4]) < 0) and np.all(np.diff(table_r[3:]) > 0)
print(f"70 nm: junction field {field70*10:.4f} MV/cm, lost fraction {1-frac70:.4f}")
print(f"50 nm: centre density/N numerical {centre50:.3e}, formula {centre_law:.3e}")
print(f"fixed N {fixed_n:.3e} cm^-3, R relative to 1000 nm:")
print("  700, 500, 300 nm: " + ", ".join(f"{c/control[0]:.3f}" for c in control[1:]))
print("NEGLECTED EFFECTS (rough material values)")
for name, w, m in (("mobility(N), 300 K", w_mob, m_mob),
                   ("+ incomplete ionization, 300 K", w_full, m_full),
                   ("+ incomplete ionization, 450 K", w_hot, m_hot)):
    print(f"{name}: optimum {w:.0f} nm, R {m[0]:.3f} mOhm cm2")
    print(f"  N {doping_at(w):.2e} cm^-3, open {m[1]:.3f}, ionized {m[2]:.3f},"
          f" mobility {m[3]:.0f} cm2/Vs, V_bi {m[4]:.3f} V")
m_at = material(w_best, 300.0, True)
print(f"same full model at {w_best:.1f} nm, 300 K: R {m_at[0]:.3f} mOhm cm2, ionized {m_at[2]:.3f}")
print(f"local exponent a {local_a:.3f}; rule gives {w_rule:.0f} nm")
print(f"{drop:.1f} V along column at optimum: R times {drop_factor:.3f}")
print(f"column voltage that closes the drain end {E_LAT*w_best/2-(V_BI-2*VT):.2f} V")
print(f"avalanche integral, rough, junction field line: {aval_best:.3f} (optimum), {aval_wide:.3f} (1000 nm)")
print(f"off-state junction field far from the column ends {peak/1e6:.3f} MV/cm; tunnelling exponent {tunnel:.0f}")
print(f"hard-wall box estimate of confinement energy {confine:.2f} meV in {core:.1f} nm core; kT {VT*1e3:.2f} meV")
print(f"degeneracy shift of Fermi level {degenerate:.2f} meV")
print(f"mobility 20% lower: minimum R {resistance(w_best, open_formula(w_best), mobility=0.8*MU):.4f} mOhm cm2")
print("success")
```

It prints:

```
INPUTS (round, 4H-SiC regime)
relative permittivity 10.0; T 300 K; kT/q 0.02585 V
V_bi 3.00 V; V* = V_bi-2kT/q 2.9483 V
lateral field 1.00 MV/cm; vertical 1.20 MV/cm
length 10.0 um; blocking 1200 V; mobility 300 cm2/Vs
dose 1.1053e+13 cm^-2; charge 1.771 uC/cm2
RESULTS, constant mobility
closure width w0 58.97 nm; optimum 9w0/4 132.67 nm
minimum R, formula 0.1498 mOhm cm2
numerical: V_bi 3.0 V, E_l 1 MV/cm: w 132.67 nm, R 0.1498 mOhm cm2
numerical: V_bi 1.5 V, E_l 1 MV/cm: w 65.16 nm, R 0.0736 mOhm cm2
numerical: V_bi 3.0 V, E_l 2 MV/cm: w 66.34 nm, R 0.0375 mOhm cm2
mobility ~ N^-0.4: numerical w 198.2 nm, rule 198.2 nm
TABLE: w nm | N cm^-3 | lost per side nm | open formula | open numerical
       | R no depletion | R formula | R numerical (mOhm cm2)
1000.0 | 1.105e+17 | 121.4 | 0.7572 | 0.7572 | 0.3765 | 0.4972 | 0.49721
500.0 | 2.211e+17 | 85.9 | 0.6566 | 0.6566 | 0.1882 | 0.2867 | 0.28669
200.0 | 5.526e+17 | 54.3 | 0.4570 | 0.457 | 0.0753 | 0.1648 | 0.16475
132.7 | 8.331e+17 | 44.2 | 0.3333 | 0.3333 | 0.0499 | 0.1498 | 0.14984
90.0 | 1.228e+18 | 36.4 | 0.1906 | 0.1906 | 0.0339 | 0.1778 | 0.17776
70.0 | 1.579e+18 | 32.1 | 0.0822 | 0.08332 | 0.0264 | 0.3206 | 0.31629
50.0 | 2.211e+18 | all | closed | 8.04e-06 | 0.0188 | infinite | 2341.3
70 nm: junction field 0.9167 MV/cm, lost fraction 0.9167
50 nm: centre density/N numerical 6.308e-05, formula 6.312e-05
fixed N 1.105e+17 cm^-3, R relative to 1000 nm:
  700, 500, 300 nm: 1.159, 1.472, 3.972
NEGLECTED EFFECTS (rough material values)
mobility(N), 300 K: optimum 216 nm, R 0.150 mOhm cm2
  N 5.12e+17 cm^-3, open 0.471, ionized 1.000, mobility 345 cm2/Vs, V_bi 3.069 V
+ incomplete ionization, 300 K: optimum 321 nm, R 0.222 mOhm cm2
  N 3.44e+17 cm^-3, open 0.573, ionized 0.701, mobility 406 cm2/Vs, V_bi 2.976 V
+ incomplete ionization, 450 K: optimum 216 nm, R 0.392 mOhm cm2
  N 5.12e+17 cm^-3, open 0.495, ionized 0.854, mobility 147 cm2/Vs, V_bi 2.824 V
same full model at 132.7 nm, 300 K: R 0.294 mOhm cm2, ionized 0.552
local exponent a 0.623; rule gives 317 nm
0.5 V along column at optimum: R times 1.090
column voltage that closes the drain end 3.69 V
avalanche integral, rough, junction field line: 0.053 (optimum), 0.088 (1000 nm)
off-state junction field far from the column ends 1.562 MV/cm; tunnelling exponent 115
hard-wall box estimate of confinement energy 0.48 meV in 44.2 nm core; kT 25.85 meV
degeneracy shift of Fermi level 0.45 meV
mobility 20% lower: minimum R 0.1873 mOhm cm2
success
```
